# Nonlinear Thomas-Fermi screening of positive and negative point charges in silicon: a numerical check

```python
"""Nonlinear Thomas-Fermi screening of point charges +e and -e in silicon.

Result under test: the finite screening radius R obeys
    R(+e) < R_linear < R(-e),   sinh(q R_linear)/(q R_linear) = eps,
where the linear radius is the same for both signs.
Symbols (atomic units inside the program):
  n0, kF, E0 : mean valence density, its Fermi wavenumber and Fermi energy
  q          : Thomas-Fermi screening wavenumber, q^2 = 4 kF/pi
  eps        : static dielectric constant, imposed outside the radius R
  phi        : electrostatic potential, u = phi(r) - phi(R)
  chi        : r * |u|, with chi(0) = |Z| and chi(R) = 0
  sigma      : sqrt(r), the variable that removes the singularity at r = 0
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0] * 1e9          # nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]    # eV
pi = math.pi

lattice_nm, eps = 0.5431, 11.7
n0 = 32 / (lattice_nm / BOHR) ** 3
kF = (3 * pi**2 * n0) ** (1 / 3)
E0 = kF**2 / 2
q = math.sqrt(4 * kF / pi)


def linear_x(eps_value):
    return brentq(lambda x: math.sinh(x) / x - eps_value, 0.1, 20)


x_lin = linear_x(eps)
R_lin = x_lin / q


# ---------- road 1: inward integration from a trial radius ----------
def integrate_inward(R, sign, Z=1.0, eps_value=eps, exch=0.0, dense=False):
    """exch = 0 is Thomas-Fermi; exch = 1/pi adds Dirac exchange."""
    def rhs(sigma, y):
        chi, slope = y
        arg = (sigma * (kF - exch)) ** 2 + 2 * sign * chi
        ks = exch * sigma + math.sqrt(arg) if arg > 0 else 0.0
        if ks < 1.25 * exch * sigma:      # below zero pressure: no electrons
            ks = 0.0
        return [2 * sigma * slope,
                sign * 8 / (3 * pi) * (ks**3 - (kF * sigma) ** 3)]
    sol = solve_ivp(rhs, (math.sqrt(R), 0.0), [0.0, -Z / (eps_value * R)],
                    method="DOP853", rtol=1e-10, atol=1e-13,
                    dense_output=dense)
    assert sol.success
    return sol


def radius(sign, Z=1.0, eps_value=eps, exch=0.0):
    q_here = math.sqrt(4 * kF**2 / (pi * (kF - exch)))
    guess = linear_x(eps_value) / q_here
    upper = 1.1 if sign > 0 else 1.8
    return brentq(lambda R: integrate_inward(R, sign, Z, eps_value,
                                             exch).y[0, -1] / Z - 1,
                  0.4 * guess, upper * guess, xtol=1e-10)


R = {s: radius(s) for s in (1, -1)}
assert R[1] < R_lin < R[-1]


# ---------- road 2: boundary-value problem by finite differences ----------
def unscreened_fraction(Rtrial, sign, N=1500, linear=False):
    """Solve chi(0)=1, chi(R)=0; return 1 - (screening charge inside R)."""
    sg = np.linspace(0, math.sqrt(Rtrial), N + 1)
    r = sg**2
    h = np.diff(r)
    hm, hp, ri = h[:-1], h[1:], r[1:-1]
    low, up, mid = 2 / (hm * (hm + hp)), 2 / (hp * (hm + hp)), -2 / (hm * hp)
    chi = np.sinh(q * (Rtrial - r)) / math.sinh(q * Rtrial)

    def source(c):
        if linear:
            return q**2 * c, q**2 * np.ones_like(c)
        b = np.maximum(1 + sign * c / (ri * E0), 0)
        return (4 * pi * n0 * ri * sign * (b**1.5 - 1),
                6 * pi * n0 / E0 * np.sqrt(b))
    for _ in range(60):
        S, dS = source(chi[1:-1])
        res = low * chi[:-2] + mid * chi[1:-1] + up * chi[2:] - S
        band = np.zeros((3, N - 1))
        band[0, 1:], band[1], band[2, :-1] = up[:-1], mid - dS, low[1:]
        step = solve_banded((1, 1), band, -res)
        chi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    S = np.zeros(N + 1)
    S[1:-1] = source(chi[1:-1])[0]
    return 1 - simpson(r * S * 2 * sg, x=sg)


def radius_fd(sign, N):
    return brentq(lambda t: unscreened_fraction(t, sign, N) - 1 / eps,
                  0.5 * R_lin, 1.6 * R_lin, xtol=1e-9)


fd_fine = {s: radius_fd(s, 1500) for s in (1, -1)}
fd_coarse = {s: radius_fd(s, 750) for s in (1, -1)}
for s in (1, -1):
    assert abs(fd_fine[s] / R[s] - 1) < 1e-4
    fractions = [unscreened_fraction(f * R_lin, s)
                 for f in (0.6, 0.8, 1.0, 1.2, 1.4)]
    assert all(b < a for a, b in zip(fractions, fractions[1:]))
# linear law: the dielectric constant from the numerical screening charge
eps_numeric = 1 / unscreened_fraction(R_lin, 1, linear=True)
assert abs(eps_numeric / eps - 1) < 1e-3

# ---------- profiles, energy minimum, core integral ----------
M = 4000


def grid(Rmax):
    ds = math.sqrt(Rmax) / M
    sg = (np.arange(M) + 0.5) * ds
    return sg, sg**2, 2 * sg * ds


def density(r, chi, sign):
    return n0 * np.maximum(1 + sign * chi / (r * E0), 0) ** 1.5


def core_integral(Rmax, r, dr, chi):
    excess = chi / r + 1 / (eps * Rmax) - 1 / (eps * r)
    return np.sum(4 * pi * r**2 * excess * dr)


profile, core = {}, {}
for s in (1, -1):
    profile[s] = integrate_inward(R[s], s, dense=True).sol
    sg, r, dr = grid(R[s])
    chi = profile[s](sg)[0]
    n = density(r, chi, s)
    shell = 4 * pi * r**2 * dr

    def energy(nn):
        dq = shell * (nn - n0)
        enclosed = np.cumsum(dq) - dq / 2
        kinetic = 0.3 * (3 * pi**2) ** (2 / 3) * np.sum(shell * nn ** (5 / 3))
        return kinetic - s * np.sum(dq / r) + np.sum(dq * enclosed / r)
    p = np.cos(3 * pi * r / R[s])
    p -= np.sum(shell * n * p) / np.sum(shell * n)    # keeps the charge
    lam = 1e-3
    e_plus, e_zero, e_minus = (energy(n * (1 + t * p)) for t in (lam, 0, -lam))
    scale = E0 * np.sum(shell * n * np.abs(p))
    assert abs(e_plus - e_minus) / (2 * lam) < 1e-4 * scale
    assert e_plus + e_minus - 2 * e_zero > 0
    core[s] = core_integral(R[s], r, dr, chi)
    moment = 2 * pi / 3 * np.sum(shell * s * (n - n0) * r**2)
    assert abs(moment / core[s] - 1) < 1e-3


def chi_linear(r):
    return np.sinh(q * (R_lin - r)) / math.sinh(q * R_lin)


_, r, dr = grid(R_lin)
core[0] = core_integral(R_lin, r, dr, chi_linear(r))


def local_eps(r, s):
    c = chi_linear(r) if s == 0 else profile[s](math.sqrt(r))[0]
    return 1 / (c + r / (eps * (R_lin if s == 0 else R[s])))


# ---------- small charges: first-order splitting ----------
I_small = quad(lambda t: math.sinh(t) / t * (math.sinh(x_lin - t)
               / math.sinh(x_lin)) ** 2, 0, x_lin)[0]
slope = -I_small / (4 * E0 * (1 / math.tanh(x_lin) - 1 / x_lin))
Zs = 0.002
slope_num = (radius(1, Zs) - radius(-1, Zs)) / (2 * Zs)
assert abs(slope_num / slope - 1) < 0.02

# ---------- depleted sphere around -e, and tunnelling into it ----------
sig_d = brentq(lambda t: profile[-1](t)[0] - t * t * E0,
               1e-6, 0.999 * math.sqrt(R[-1]))
r_dep = sig_d**2
wkb = 4 * quad(lambda t: math.sqrt(max(2 * (profile[-1](t)[0] - t * t * E0),
                                       0)), 0, sig_d)[0]

# ---------- sizes of neglected effects ----------
ax = 1 / pi
# the electron gas with exchange empties at k = 5/(4 pi): direct minimisation
k_grid = np.linspace(0, 1.5, 30001)


def best_k(mu):
    omega = (k_grid**5 / (10 * pi**2) - k_grid**4 / (4 * pi**3)
             - mu * k_grid**3 / (3 * pi**2))
    return k_grid[np.argmin(omega)]


k_edge = 1.25 * ax
mu_edge = k_edge**2 / 2 - k_edge * ax
assert best_k(mu_edge - 1e-3) == 0
assert abs(best_k(mu_edge + 1e-3) - k_edge) < 0.02
R_lin_x = x_lin / math.sqrt(4 * kF**2 / (pi * (kF - ax)))
assert abs(radius(1, 0.001, exch=ax) / R_lin_x - 1) < 1e-3
R_x = {s: radius(s, exch=ax) for s in (1, -1)}
R_eps = {s: radius(s, eps_value=12.0) for s in (1, -1)}

y = q / (2 * kF)
lindhard = 0.5 + (1 - y * y) / (4 * y) * math.log((1 + y) / (1 - y))
lind_num = quad(lambda k: k / (2 * y) * math.log(abs((k + y) / (k - y))),
                0, 1, points=[y])[0]
assert abs(lind_num - lindhard) < 1e-6

r_probe = 0.10 / BOHR


def n_at(r, s):
    return float(density(r, profile[s](math.sqrt(r))[0], s))


def gradient_parameter(s):
    d = 1e-3
    dn = (n_at(r_probe + d, s) - n_at(r_probe - d, s)) / (2 * d)
    n = n_at(r_probe, s)
    return abs(dn) / (2 * (3 * pi**2 * n) ** (1 / 3) * n)


T, carriers = 300.0, 1e17
debye = 1e9 * math.sqrt(eps * const.epsilon_0 * const.k * T
                        / (const.e**2 * carriers * 1e6))

# ---------- output ----------
vol = HARTREE * BOHR**3
print(f"lattice constant (input)             {lattice_nm:.4f} nm")
print(f"dielectric constant (input)          {eps:.1f}")
print(f"valence density n0                   {n0 / BOHR**3:.2f} nm^-3")
print(f"Fermi wavenumber kF                  {kF / BOHR:.3f} nm^-1")
print(f"Fermi energy E0                      {E0 * HARTREE:.3f} eV")
print(f"screening wavenumber q               {q / BOHR:.3f} nm^-1")
print(f"screening length 1/q                 {BOHR / q:.5f} nm")
print(f"x = q R_linear                       {x_lin:.5f}")
print(f"eps from numerical linear charge     {eps_numeric:.5f}")
for name, val in (("R_linear, both signs", R_lin), ("R(+e) nonlinear", R[1]),
                  ("R(-e) nonlinear", R[-1])):
    print(f"{name:36s} {val * BOHR:.5f} nm = {val:.4f} bohr")
print(f"R(-e) - R(+e)                        {(R[-1]-R[1])*BOHR:.5f} nm")
print(f"splitting / R_linear                 {100*(R[-1]-R[1])/R_lin:.2f} %")
for s, name in ((1, "+e"), (-1, "-e")):
    print(f"finite-difference R({name}), 1500 cells  {fd_fine[s]*BOHR:.6f} nm")
    print(f"  shift from 750 to 1500 cells       "
          f"{(fd_fine[s]-fd_coarse[s])*BOHR:.1e} nm")
    print(f"  sinh(qR)/(qR) at R({name})             "
          f"{math.sinh(q*R[s])/(q*R[s]):.3f}")
print(f"screening charge inside R            {1 - 1/eps:.4f} e")
print(f"small-charge integral I              {I_small:.5f}")
print(f"dR/dZ at Z=0, formula                {slope * BOHR:.5f} nm per e")
print(f"dR/dZ from solutions at Z=+-{Zs}    {slope_num*BOHR:.5f} nm per e")
print(f"first-order splitting for +-e        {-2*slope*BOHR:.5f} nm")
for r_nm in (0.05, 0.10, 0.15):
    v = [local_eps(r_nm / BOHR, s) for s in (1, 0, -1)]
    print(f"local eps at {r_nm:.2f} nm: +e, linear, -e "
          f"{v[0]:.3f}, {v[1]:.3f}, {v[2]:.3f}")
print(f"n/n0 at 0.10 nm: +e, -e              "
      f"{n_at(r_probe, 1)/n0:.3f}, {n_at(r_probe, -1)/n0:.3f}")
print(f"radius of depleted sphere, -e        {r_dep * BOHR:.5f} nm")
for s, name in ((1, "+e"), (0, "linear"), (-1, "-e")):
    print(f"core integral magnitude, {name:11s} {core[s]*vol:.5f} eV nm^3")
print(f"with exchange: R_linear              {R_lin_x * BOHR:.5f} nm")
print(f"with exchange: R(+e), R(-e)          "
      f"{R_x[1]*BOHR:.5f}, {R_x[-1]*BOHR:.5f} nm")
print(f"with exchange: R(-e) - R(+e)         {(R_x[-1]-R_x[1])*BOHR:.5f} nm")
print(f"with eps = 12.0: R(+e), R(-e)        "
      f"{R_eps[1]*BOHR:.5f}, {R_eps[-1]*BOHR:.5f} nm")
print(f"Lindhard / Thomas-Fermi response at q {lindhard:.4f}")
print(f"|grad n|/(2 k n) at 0.10 nm: +e, -e  "
      f"{gradient_parameter(1):.3f}, {gradient_parameter(-1):.3f}")
print(f"WKB density exponent, depleted sphere {wkb:.3f}")
print(f"WKB density factor exp(-exponent)    {math.exp(-wkb):.4f}")
print(f"nearest-neighbour distance           "
      f"{math.sqrt(3)/4*lattice_nm:.4f} nm")
print(f"valence electrons in linear sphere   {n0*4*pi/3*R_lin**3:.2f}")
print(f"Debye length, {carriers:.0e} cm^-3, {T:.0f} K    {debye:.2f} nm")
print("PASS")
```

Running it gives:

```
lattice constant (input)             0.5431 nm
dielectric constant (input)          11.7
valence density n0                   199.76 nm^-3
Fermi wavenumber kF                  18.085 nm^-1
Fermi energy E0                      12.461 eV
screening wavenumber q               20.860 nm^-1
screening length 1/q                 0.04794 nm
x = q R_linear                       4.70048
eps from numerical linear charge     11.69996
R_linear, both signs                 0.22534 nm = 4.2583 bohr
R(+e) nonlinear                      0.21368 nm = 4.0380 bohr
R(-e) nonlinear                      0.24412 nm = 4.6132 bohr
R(-e) - R(+e)                        0.03044 nm
splitting / R_linear                 13.51 %
finite-difference R(+e), 1500 cells  0.213683 nm
  shift from 750 to 1500 cells       -5.1e-07 nm
  sinh(qR)/(qR) at R(+e)             9.675
finite-difference R(-e), 1500 cells  0.244119 nm
  shift from 750 to 1500 cells       -6.3e-07 nm
  sinh(qR)/(qR) at R(-e)             15.980
screening charge inside R            0.9145 e
small-charge integral I              0.54626
dR/dZ at Z=0, formula                -0.02004 nm per e
dR/dZ from solutions at Z=+-0.002    -0.02004 nm per e
first-order splitting for +-e        0.04008 nm
local eps at 0.05 nm: +e, linear, -e 3.137, 2.694, 2.102
local eps at 0.10 nm: +e, linear, -e 7.027, 6.193, 4.935
local eps at 0.15 nm: +e, linear, -e 10.676, 10.124, 9.008
n/n0 at 0.10 nm: +e, -e              1.182, 0.724
radius of depleted sphere, -e        0.05148 nm
core integral magnitude, +e          0.01982 eV nm^3
core integral magnitude, linear      0.02494 eV nm^3
core integral magnitude, -e          0.03559 eV nm^3
with exchange: R_linear              0.18409 nm
with exchange: R(+e), R(-e)          0.17575, 0.20639 nm
with exchange: R(-e) - R(+e)         0.03063 nm
with eps = 12.0: R(+e), R(-e)        0.21524, 0.24563 nm
Lindhard / Thomas-Fermi response at q 0.8805
|grad n|/(2 k n) at 0.10 nm: +e, -e  0.130, 0.340
WKB density exponent, depleted sphere 4.335
WKB density factor exp(-exponent)    0.0131
nearest-neighbour distance           0.2352 nm
valence electrons in linear sphere   9.57
Debye length, 1e+17 cm^-3, 300 K    12.93 nm
PASS
```
